\section*{Nonnegative Inversion of Oxide-Trap Relaxation and Its Unresolved Combinations}

\section{Result and scope}

After a bias-temperature stress, the threshold voltage of a transistor relaxes as oxide traps release electrons to the channel. Let $N(x,E)\ge0$ be the trap density per volume and energy, with $x$ the depth from the channel and $E$ the trap level above the channel band edge at zero oxide field. In the model below the remaining shift at recovery time $t$ is
\begin{equation}
\Delta V(t)=\frac q\epsilon\iint N\,(d-x)(f_s-f_r)
\left(1-e^{-k_st_s}\right)e^{-k_rt}\,dx\,dE .
\label{kernel}
\end{equation}
Here $d$ is the oxide thickness, $\epsilon=\kappa\epsilon_0$ its permittivity, $t_s$ the stress time, $f$ an equilibrium occupation and $k$ a capture-plus-emission rate; $s$ and $r$ denote stress and recovery.

One run determines at most a weighted distribution of $k_r$, not $N(x,E)$. Several temperatures and stress fields partly separate depth from energy. Nonnegative regularised inversion then gives a unique estimate, but that estimate must be accompanied by the range of other nonnegative densities that fit. In the example, nine different runs recover two trap clusters well, yet limits placed on each reading separately do not exclude that one of the two regions is empty. A joint test of all readings does exclude it for the grid used here, but not once traps outside that grid are allowed.

The channel is an n-type monolayer. Each trap is nondegenerate, holds zero or one electron, exchanges charge with the channel alone and does not interact with other traps. The device is in equilibrium at the recovery field $F_r$ before each stress at $F_s>F_r>0$. Energies are in eV and $F$ in V/nm, so $Fx$ is an energy in eV; $1\ \mathrm{V/nm}=10\ \mathrm{MV/cm}$.

\section{Derivation of the kernel}

\paragraph{Electrostatics.}
An electron sheet of areal density $n_t$ at depth $x$ obeys $\epsilon\Phi''(z)=qn_t\delta(z-x)$. The threshold shift is read at fixed channel charge, so $\Phi'$ at the channel is unchanged. Integrating once, the added slope is zero for $z<x$ and $qn_t/\epsilon$ for $z>x$. Integrating from $x$ to the gate gives $qn_t(d-x)/\epsilon$. Charge near the channel has the largest effect.

\paragraph{Channel filling.}
The field induces $n=\epsilon F/q$ electrons per area. With two spins, two valleys and mass $m$, the density of states is $g=2m/(\pi\hbar^2)$, and
\begin{equation}
n=\int_0^\infty\frac{g\,d\varepsilon}{1+e^{(\varepsilon-E_F)/kT}}
=gkT\ln\left(1+e^{E_F/kT}\right).
\end{equation}
Exponentiating and solving for the Fermi level gives $E_F=kT\ln(e^{n/gkT}-1)$. Degeneracy is therefore included.

\paragraph{Rates.}
Under field the trap level is $\ell=E-Fx$. For a channel state at energy $\varepsilon$, take the lattice energies
\[
U_c=\varepsilon+RQ^2,\qquad U_t=\ell+R(Q-1)^2,
\]
where $R$ is the relaxation energy. The gap $U_t-U_c=R+\ell-\varepsilon-2RQ$ must vanish for the transition. Before capture, classical thermal motion gives $Q$ the variance $kT/(2R)$, so the gap has variance $4R^2\,kT/(2R)=2RkT$. Its probability density at zero is
\begin{equation}
\rho_c=\frac{\exp[-(R+\ell-\varepsilon)^2/(4RkT)]}{\sqrt{4\pi RkT}} .
\end{equation}
For emission $Q$ is centred at 1, the mean gap is $\ell-\varepsilon-R$, and
\begin{equation}
\rho_e=\frac{\exp[-(R-\ell+\varepsilon)^2/(4RkT)]}{\sqrt{4\pi RkT}} .
\end{equation}
The golden rule with a constant density of states collects the electronic coupling into an attempt rate $A$ and a tunnel factor $e^{-S}$:
\begin{equation}
k_c=Ae^{-S}\!\int_0^\infty\! f_c\,\rho_c\,d\varepsilon,\qquad
k_e=Ae^{-S}\!\int_0^\infty\!(1-f_c)\rho_e\,d\varepsilon,
\label{rates}
\end{equation}
where $f_c(\varepsilon)$ is the channel Fermi function. For tunnelling at the band edge through a barrier $\phi$ tilted by the field,
\begin{align}
S&=c\int_0^x\sqrt{\phi-Fz}\,dz
=\frac{2c}{3F}\left[\phi^{3/2}-(\phi-Fx)^{3/2}\right],\nonumber\\
c&=2\sqrt{2m_{\rm ox}}/\hbar,\qquad Fx<\phi .
\end{align}

Expanding the squares gives $\rho_c/\rho_e=e^{-(\ell-\varepsilon)/kT}$, while $f_c/(1-f_c)=e^{-(\varepsilon-E_F)/kT}$. In the product $\varepsilon$ cancels, so the two integrands in \eqref{rates} have a constant ratio and
\begin{equation}
\frac{k_c}{k_e}=e^{-(\ell-E_F)/kT},\qquad
f=\frac{k_c}{k_c+k_e}=\frac1{1+e^{(\ell-E_F)/kT}} .
\end{equation}

\paragraph{Stress and recovery.}
The occupation obeys
\[
\dot p=k_c(1-p)-k_ep=k(f-p),\qquad k=k_c+k_e .
\]
Starting from $f_r$, stress gives $p(t_s)=f_s+(f_r-f_s)e^{-k_st_s}$. Subtracting $f_r$,
\[
p(t_s)-f_r=(f_s-f_r)(1-e^{-k_st_s}),
\]
and recovery multiplies this by $e^{-k_rt}$. Weighting by $q(d-x)/\epsilon$ and summing over traps gives \eqref{kernel}. Raising the field lowers $\ell$ and raises $E_F$, so $f_s>f_r$ and the kernel is positive.

For long stress and small $kT$, the factor $f_s-f_r$ tends to one inside the wedge
\begin{equation}
E_{F,r}+F_rx<E<E_{F,s}+F_sx
\end{equation}
and to zero outside it. Traps many $kT$ outside the wedge are dark: the data place no useful upper limit on them. Inside it, traps with $k_r$ far above the inverse of the first recording time are also lost.

\section{What cannot be separated}

Write $a(x,E)$ for all factors of \eqref{kernel} except $N$ and $e^{-k_rt}$. One run is
\begin{equation}
\Delta V(t)=\int G(k)e^{-kt}dk,\quad
G(k)=\iint Na\,\delta(k-k_r)\,dx\,dE .
\end{equation}
Two densities with the same $G$ give identical data at every $t$. In particular, traps 1 and 2 with equal $k_r$ are interchangeable if their sheet densities obey $n_1a_1=n_2a_2$.

Changing the stress field at fixed temperature and recovery field leaves $k_r$ unchanged but can change $a_1/a_2$. The ratio stays nearly fixed if both traps fill at both stress fields. With $J$ stress conditions, each contour of $k_r$ supplies $J$ weighted integrals of the density along that contour. A finite $J$ therefore cannot fix an arbitrary function along the contour.

Temperature changes the contours. When emission dominates recovery, $\ln k_r\simeq \mathrm{const}-S-B/kT$, with $B$ the emission barrier and slowly varying prefactors neglected. Let trap 2 be deeper, with $\Delta S=S_2-S_1$. Equal rates at $T_1$ require $B_1-B_2=kT_1\Delta S$. At $T_2$,
\begin{equation}
\ln\frac{k_1}{k_2}\simeq\Delta S-\frac{B_1-B_2}{kT_2}
=\Delta S\left(1-\frac{T_1}{T_2}\right).
\label{split}
\end{equation}

Even $G$ is recovered with limited resolution. Put $u=\ln t$, $v=\ln k$ and $H(v)=kG(k)$, so that $\Delta V=\int H(v)\exp(-e^{u+v})dv$. For a ripple $H=e^{i\omega v}$, the substitution $z=e^{u+v}$ gives
\begin{equation}
-\frac{d\Delta V}{du}=e^{-i\omega u}\int_0^\infty z^{i\omega}e^{-z}dz
=e^{-i\omega u}\Gamma(1+i\omega).
\end{equation}
Since $|\Gamma(1+i\omega)|^2=\pi\omega/\sinh\pi\omega$, the ripple in this derivative is damped as $\sqrt{2\pi\omega}\,e^{-\pi\omega/2}$ at large $\omega$. Closely spaced features in $\ln k$ are exponentially weak in the data, even for an unlimited time window. In the opposite limit, constant $H$, the derivative is $-H$ and the relaxation is linear in $\ln t$.

\section{Inversion and its certificates}

Divide the $(x,E)$ region into cells with constant density $g_j$. Integrate the kernel over each cell and divide each datum by its noise standard deviation:
\begin{equation}
y=Kg+\eta,\qquad \langle\eta_i\eta_j\rangle=\delta_{ij}.
\end{equation}
With $K=U\Sigma V^T$, the coefficient $v_i^Tg$ is estimated by $u_i^Ty/s_i$, whose standard error is $1/s_i$. Measure $g$ in units of $10^{19}\ \mathrm{cm^{-3}eV^{-1}}$ and call a direction resolved if $s_i>1$. This count depends on the reference density and the cell size, so it is compared here on one fixed grid.

The estimate minimises
\begin{equation}
\mathcal J(g)=|Kg-y|^2+\alpha^2|Lg|^2,\qquad g\ge0,
\label{objective}
\end{equation}
where $L$ takes first differences in both directions, with zero density outside the grid. If $Lg=0$, the edge differences make the first cells zero and the remaining differences carry that zero inward. Thus $L$ has full column rank, $Q=K^TK+\alpha^2L^TL$ is positive definite, and the minimiser is unique. It is certified by
\begin{equation}
h=Qg-K^Ty,\qquad g_j\ge0,\quad h_j\ge0,\quad g_jh_j=0 .
\end{equation}

Positivity has a provable benefit. Let $g_0=Q^{-1}K^Ty$ be the unconstrained answer. Completing the square gives $\mathcal J=(g-g_0)^TQ(g-g_0)+\mathrm{const}$. For any $v\ge0$, the conditions above give $(v-g)^TQ(g-g_0)=v^Th-g^Th\ge0$. Hence, with $|w|_Q^2=w^TQw$,
\begin{align}
|v-g_0|_Q^2&=|v-g|_Q^2+|g-g_0|_Q^2
+2(v-g)^TQ(g-g_0)\nonumber\\
&\ge |v-g|_Q^2 .
\end{align}
In this norm the constrained answer is no farther from any nonnegative density, including the true one.

To choose $\alpha$, consider an unconstrained least-squares fit with $r$ free directions. It removes the projection of the noise onto those directions, whose mean square is $r$. The true density therefore has a misfit larger than the minimum by $r$ on average. The rule used is to raise $\alpha$ until $|Kg-y|^2$ exceeds its nearly unregularised value by the number of resolved directions. With positivity and a singular-value threshold this is a heuristic.

For the trap content $b^Tg$ of a chosen box, solve two linear programmes:
\begin{equation}
\min\ \hbox{or}\ \max\ b^Tg,\quad
|(Kg-y)_i|\le z+\delta,\quad 0\le g_j\le g_{\max}.
\end{equation}
For $M$ independent Gaussian data, $[2\Phi(z)-1]^M=0.99$, with $\Phi$ the normal distribution function, gives a simultaneous 99\% band. The allowance $\delta$ covers the error of replacing the true density by its cell averages. It is known here because the data are synthetic; a real analysis must bound it by grid refinement over plausible densities. When the band holds, the true cell averages are feasible, so the interval contains the true content.

Each bound can be certified. Write the problem as $\min b^Tg$ with $Cg\le e$. For any $\lambda\ge0$,
\begin{align}
b^Tg&\ge b^Tg+\lambda^T(Cg-e)\nonumber\\
&\ge-e^T\lambda+g_{\max}\sum_j\min[(b+C^T\lambda)_j,0].
\end{align}
Agreement between this lower bound and the solver's value proves optimality to the accuracy of the agreement. A maximum is the negative of the minimum for $-b$.

\section{Pseudocode, cost and stability}

\begin{verbatim}
for each temperature and field:
    find E_F, S, capture and emission rates
    form the kernel on a fine (x,E) grid
integrate kernel over cells; divide rows by noise
r = number of singular values above 1
base = misfit of NNLS at very small alpha
bisect log(alpha) until misfit = base + r
check signs and complementarity of g and h
for each box:
    solve minimum and maximum linear programmes
    check both dual bounds
repeat inversion with new noise and altered inputs
\end{verbatim}

For $P$ fine points, $q_\varepsilon$ channel-energy nodes and $C_F$ temperature--field pairs, the rates cost $O(Pq_\varepsilon C_F)$ and the kernel $O(MP)$. With $n$ cells, a dense QR factorisation of the stacked matrix costs $O((M+n)n^2)$ per value of $\alpha$. It reduces the nonnegative problem to $n$ rows. Very small $\alpha$ makes $Q$ ill-conditioned, so the optimality conditions should be checked rather than assumed. Refining the cells changes the meaning of a fixed $\alpha$, because $L$ contains undivided differences.

\section{Synthetic example}

The oxide has $d=10$ nm and $\kappa=8$. Stress lasts 1000 s at 3, 4 or 5 MV/cm, and recovery is at 0.2 MV/cm, at 300, 350 or 400 K. Each run has 22 times from $10^{-4}$ to $10^3$ s with independent 1 mV noise. Two equal Gaussian clusters are centred at $(1.55\ \mathrm{nm},0.40\ \mathrm{eV})$ and $(2.45\ \mathrm{nm},0.80\ \mathrm{eV})$. Data come from a finer grid than the $16\times20$ inversion cells.

\paragraph{A degenerate pair.}
At 300 K, traps at $(1.55,0.400)$ and $(2.00,0.743)$, in the same units, share a recovery time of 0.083 s. At 400 K their log rates differ by 1.08; \eqref{split} predicts 1.14. At 5 MV/cm the deep-to-shallow amplitude ratio is 0.947, equal to the electrostatic ratio $(10-2.00)/(10-1.55)$, as expected when both traps fill. At 3 MV/cm their levels are $0.743-0.600=0.143$ eV and $0.400-0.465=-0.065$ eV. The deep trap now stays mostly empty, and the ratio falls to 0.011.

\paragraph{Three designs.}
All designs use 198 raw readings. Design A repeats the 300 K, 5 MV/cm run nine times; B repeats three temperatures at 5 MV/cm three times; C takes all nine runs once. Repeats are averaged. The resolved directions number 11, 23 and 40. For a pair density of $10^{11}\ \mathrm{cm^{-2}}$, the distance between the first trace and the best-scaled second trace is zero to rounding in A, 21 noise units in B and 77 in C.

Box 1 spans 1.10--2.00 nm and 0.07--0.70 eV; box 2 spans 2.00--2.90 nm and 0.49--1.12 eV. Each truly contains $3.68\times10^{11}\ \mathrm{cm^{-2}}$. In the same unit of $10^{11}\ \mathrm{cm^{-2}}$:
\begin{center}
\begin{tabular}{lccc}
 & A & B & C\\
Box 1, feasible & 0--8.98 & 0--8.94 & 0--7.58\\
Box 2, feasible & 0--9.23 & 0--7.09 & 1.46--6.68\\
Box 1, estimate & 2.82 & -- & 3.41\\
Box 2, estimate & 3.44 & -- & 3.71
\end{tabular}
\end{center}
Thus in C the band shows that box 2 is occupied, given the model, the cap and no traps outside the grid, but it gives no positive lower limit for box 1. The cap is $10^{20}\ \mathrm{cm^{-3}eV^{-1}}$. The intervals are conservative: they limit each residual separately and do not penalise many large residuals occurring together. A zero lower limit therefore does not mean that an empty box fits all readings jointly. Box 1 in C is an example: on this grid, forcing it to be empty raises the smallest squared misfit by about 200, to about 350 for 198 data, which a joint test would reject. Removing the cap leaves this value unchanged, but the grid matters. Halving the cells in both directions lowers it to about 276. Extending the grid to 0.35--3.95 nm and $-0.14$ to 1.82 eV lowers it to about 229, only 1.6 standard deviations above 198, which a test of the total misfit would not reject.

The estimate in C places the centroids at $(1.54,0.39)$ and $(2.45,0.79)$, close to the truth. This accuracy is shown here only for smooth clusters, which suit the regulariser; the feasible intervals also admit densities that are not smooth.

Repeated noise gives a misleading error bar for A. At fixed $\alpha$, eight inversions give box 1 as $2.81\pm0.02$, although the truth is 3.68. The scatter measures noise passed through the estimator, not the bias from regularisation and missing information. In C the result is $3.46\pm0.08$, still below the truth by more than twice the scatter.

Positivity changes the $Q$-norm error in C from 11.6 to 10.7, but in A only from 49.15 to 49.07. It removes impossible negative densities without supplying the missing depth--energy information.

\section{Failure modes and the real case}

The parameters are roughly those of monolayer MoS$_2$ on Al$_2$O$_3$: channel mass 0.45 and oxide tunnelling mass 0.40 electron masses, a 2.5 eV barrier, $R=1.6$ eV and $A=10^{13}\ \mathrm{s^{-1}}$. The last two are especially uncertain, and the clusters are invented. The highest stress is 0.62 of a rough 8 MV/cm breakdown field. Real amorphous oxides break the assumption of one known $R$ and $A$. Inverting C with $R$ too large by 0.1 eV moves the box 2 centroid from 2.45 to 2.37 nm. Taking $A$ ten times too large moves the two centroids deeper by 0.14 and 0.12 nm and lowers the box 1 content from 3.41 to 2.62. The squared misfits are 217 and 193 for 198 data, against 174 with correct inputs. Neither value is alarming by itself, so a good fit does not validate the rate model.

Other neglected effects can be as important:
\begin{itemize}
\item The tunnel factor is taken at the band edge for every channel energy. If in-plane momentum is not conserved in the oxide, electrons at higher energy meet a barrier lower by up to $\varepsilon$. Including the full lowering raises the recovery rates at the two cluster centres by factors between 1.2 and 2.1 at 300 and 400 K. Ignoring it when inverting C moves the box 2 centroid from 2.45 to 2.38 nm. In a monolayer, however, $\varepsilon$ is in-plane kinetic energy. If that momentum is carried into the oxide, the barrier changes by $(m/m_{\rm ox}-1)\varepsilon$, which is small for these masses: the factors become 0.94 to 0.98 and the centroid stays at 2.45 nm. Which limit is closer depends on the disorder of the oxide and interface.
\item Trapped charge reduces the channel field at fixed gate voltage by as much as $134.9\ \mathrm{mV}/10\ \mathrm{nm}=0.135$ MV/cm at the first reading, and by about 1\% more at the end of stress. If this field change extended unaltered to 2.45 nm, it would shift a level there by 33 meV. Charge closer to the channel reduces the shift: a sheet at $x'<x$ contributes $qn_tx'(d-x)/(\epsilon d)$ instead of $qn_tx(d-x')/(\epsilon d)$. Treating the two clusters as sheets at their centres gives about 25 meV, close to $kT$ at 300 K. The field loss is also more than half of the recovery field: at fixed gate voltage the channel field falls from 0.2 to about 0.09 MV/cm at the first reading, and $E_F$ falls by about 22 meV. A self-consistent kernel would be nonlinear in $N$.
\item For a 50 meV phonon and aligned levels, nuclear tunnelling raises the exponent of the rate by $R/(4kT)-(R/\hbar\omega)\tanh(\hbar\omega/4kT)$: 1.10 at 300 K and 0.48 at 400 K. The classical kernel omits this change of 0.62 between the two temperatures. It applies to the rate of one trap; in the split between two traps only the difference of their gains enters. Temperature data therefore need a reliable lineshape.
\item A Fowler--Nordheim estimate for a bulk emitter gives $3.5\times10^{14}$ injected electrons per $\mathrm{cm^2}$ during one 5 MV/cm stress. Capturing about 0.2\% of them would match the $7.4\times10^{11}\ \mathrm{cm^{-2}}$ in the two boxes. Electrons confined in a monolayer strike the barrier more often, so the injected number can be much larger and the fraction needed much smaller. Leakage-fed trapping must be excluded or modelled.
\item Direct exchange with the gate is negligible during the low-field recovery: at 3.2 nm depth its zero-field tunnel factor is $10^{-16}$ of that to the channel, for equal barriers. Thin oxides lose this protection. The comparison does not cover stress. At 5 MV/cm the barrier for an electron at the channel band edge ends at $\phi/F=5$ nm, so deep traps can also lose electrons towards the gate through the oxide conduction band. The model omits this loss. With the same lineshape and attempt rate, it is comparable to capture at the centre of the deep cluster at 400 K, and it exceeds capture for traps that are deeper and higher in energy. At that centre and temperature, a stress of 4 MV/cm gives almost the same ratio of loss to capture, because capture slows as well. The example's filling of the deep cluster at these fields therefore illustrates the inversion and is not a prediction for this oxide; a real analysis must include the loss.
\item Poisson scatter in the number of filled traps from device to device is 0.16 mV for a $100\ \mathrm{\mu m^2}$ device, below the assumed 1 mV. Repeated runs on one device, whose traps are fixed, scatter only through the random occupation, with variance $p(1-p)$ per trap; this gives at most about 0.04 mV in the 5 MV/cm runs at 300 and 400 K. Both standard deviations scale as the inverse square root of area, so small devices need a different noise model.
\end{itemize}

Averaging also has a limit. In A the cell-representation error reaches 2.25 times the averaged noise of 1/3 mV, or 0.75 mV. Further repeats shrink only the noise part of the band, so its half-width cannot fall below 0.75 mV without finer cells. Nor would they remove the exact degeneracy. For this model, measurement time is better spent on another temperature or stress field, provided the added condition causes no new damage, opens no other path for charge exchange, and has rates that are known well enough. The complete numerical output follows.

\section*{Numbers as computed}
\begin{verbatim}
oxide: 10 nm, permittivity 8; barrier 2.5 eV, mass 0.4 m_e
channel mass 0.45 m_e; density of states 3.760e+14 cm^-2 eV^-1
relaxation energy 1.6 eV; attempt rate 1e+13 1/s
recovery field 0.2 MV/cm; stress time 1000 s
stress fields [3.0, 4.0, 5.0] MV/cm; temperatures (300.0, 350.0, 400.0) K
recovery times 1e-04 to 1e+03 s, 22 per run; noise 1.0 mV
Fermi level 300 K: recovery -0.0608, 5 MV/cm 0.0560 eV
low-field tunnel decay length 0.0976 nm
clusters (depth nm, energy eV, peak 1e19 cm^-3 eV^-1): ((1.55, 0.4, 3.0), (2.45, 0.8, 3.0))
cluster standard deviations: 0.2 nm, 0.1 eV; density cap 10e19
cells 16 x 20: 0.15 nm x 0.07 eV, from 0.8 nm, 0.0 eV
box 1: 1.10-2.00 nm, 0.07-0.70 eV; box 2: 2.00-2.90 nm, 0.49-1.12 eV
largest clean signal 134.89 mV; quadrature change 4.0e-05 mV
pair: (1.55 nm, 0.400 eV), (2.00 nm, 0.7427 eV)
pair common recovery time at 300 K 8.2563e-02 s
pair log-rate split at 400 K 1.083; leading estimate 1.144
pair amplitude ratio (deep/shallow), 300 K: 3 MV/cm 0.0112, 5 MV/cm 0.9467
pair distance for 1e11 cm^-2, noise units: A 2.25e-14, B 2.09e+01, C 7.74e+01
designs: A one run x9; B three temperatures x3; C nine runs x1
true box 1: 3.679e11 cm^-2, mean 1.551 nm, 0.400 eV
true box 2: 3.680e11 cm^-2, mean 2.449 nm, 0.800 eV
A: data 22, resolved 11, cell error 2.25, band 5.75 noise units
A: feasible 1e11 cm^-2: box 1 0.00 to 8.98; box 2 0.00 to 9.23
B: data 66, resolved 23, cell error 1.30, band 5.09 noise units
B: feasible 1e11 cm^-2: box 1 0.00 to 8.94; box 2 0.00 to 7.09
C: data 198, resolved 40, cell error 1.26, band 5.32 noise units
C: feasible 1e11 cm^-2: box 1 0.00 to 7.58; box 2 1.46 to 6.68
A: alpha 7.488; squared misfit 2.8 -> 13.8
A: Hessian-norm error nonnegative 49.07, free 49.15; free minimum -0.03e19
A box 1: 2.815e11 cm^-2, 1.622 nm, 0.388 eV; 8 repeats 2.809 +/- 0.018
A box 2: 3.437e11 cm^-2, 2.360 nm, 0.833 eV; 8 repeats 3.430 +/- 0.007
C: alpha 1.953; squared misfit 134.3 -> 174.2
C: Hessian-norm error nonnegative 10.69, free 11.60; free minimum -0.28e19
C box 1: 3.411e11 cm^-2, 1.539 nm, 0.394 eV; 8 repeats 3.457 +/- 0.080
C box 2: 3.714e11 cm^-2, 2.445 nm, 0.787 eV; 8 repeats 3.713 +/- 0.039
C with relaxation energy +0.1 eV: squared misfit 216.7
  boxes (1e11 cm^-2, nm, eV): 3.49, 1.520, 0.414; 3.36, 2.365, 0.750
C with attempt rate x10: squared misfit 192.8
  boxes (1e11 cm^-2, nm, eV): 2.62, 1.677, 0.364; 3.62, 2.561, 0.845
neglected field feedback 0.135 MV/cm; level shift at 2.45 nm 33.0 meV
neglected nuclear quantum log-rate gain (50 meV phonon): 300 K 1.10, 400 K 0.48
gate/channel tunnel factor at 3.2 nm: 10^-16.0
Fowler-Nordheim at 5 MV/cm: 5.66e-08 A/cm^2, 3.53e+14 electrons/cm^2 per stress
trap counting noise, 100 um^2 device: 0.156 mV
stress/rough breakdown field (8 MV/cm): 0.62
\end{verbatim}
